\section*{Brownian Collision Rates of Equal and Unequal Slurry Particles}

\section{Problem}

A dilute slurry of TiO$_2$ spheres in water is at rest at $298.15$ K. Follow one particle of radius $a_1=50$ nm. It can meet partners of its own size, or partners of radius $a_2=1000$ nm.

\begin{enumerate}
\item Find the rate constant $K(a_1,a_2)$, defined so that the tagged particle collides $Kn$ times per unit time when its partners have number density $n$.
\item How many times faster does it collide with the large partners than with its equals, if $n$ is the same in both cases?
\item Which neglected effects could change the answer?
\end{enumerate}

Every contact counts as a collision and removes the pair from the count. The spheres exert no forces on each other, neither through surface forces nor through the liquid between them. The viscosity is $\eta=0.89$ mPa\,s, a rough value for water.

The condition of equal number density matters. ``Faster'' has no definite meaning until the supply of partners is fixed, and the first variation fixes it differently.

\section{Hints}

\begin{enumerate}
\item Both particles move. What is the mean square change of their separation if their random displacements are independent?
\item Draw a sphere around the tagged particle that the centre of a partner reaches at the moment of contact. What is its radius?
\item In a steady state the same number of partners per second crosses every larger concentric sphere.
\item A large partner is a bigger target but a slower walker. Keep the two factors apart.
\end{enumerate}

\section{Solution}

\subsection{Drag on one sphere}

Hold a sphere of radius $a$ fixed in a slow stream of velocity $U\mathbf e_z$. With $\mathbf r=r\mathbf n$ measured from its centre, the flow is
\begin{align}
\mathbf u&=U\Big[\mathbf e_z-\frac{3a}{4r}(\mathbf e_z+n_z\mathbf n)-\frac{a^3}{4r^3}(\mathbf e_z-3n_z\mathbf n)\Big],\label{flow}\\
p&=-\frac{3\eta aU}{2}\,\frac{n_z}{r^2}.
\end{align}
This can be verified directly.

\emph{No slip.} At $r=a$ the coefficient of $\mathbf e_z$ is $1-\frac34-\frac14=0$, and that of $n_z\mathbf n$ is $-\frac34+\frac34=0$.

\emph{Continuity.} The last bracket divided by $r^3$ is $\nabla(z/r^3)$, and $z/r^3=-\partial_z(1/r)$ is harmonic, so its divergence vanishes. In the middle term, $\nabla\cdot(\mathbf e_z/r)=-z/r^3$ cancels $\nabla\cdot(z\mathbf r/r^3)=z/r^3$.

\emph{Momentum.} Away from the origin $1/r$ and the components of $\mathbf r/r^3$ are harmonic. The product rule leaves $\nabla^2(z\mathbf r/r^3)=2\partial_z(\mathbf r/r^3)=2\nabla(z/r^3)$. Hence $\eta\nabla^2\mathbf u=-\frac32\eta aU\,\nabla(z/r^3)=\nabla p$, which is the force balance when inertia is negligible.

On the surface $\mathbf u=0$, so only its normal derivative survives, and continuity makes $\mathbf n\cdot\partial_r\mathbf u=0$. The force per area is therefore
\begin{align}
-p\,\mathbf n+\eta\,\partial_r\mathbf u
&=\frac{3\eta U}{2a}n_z\mathbf n+\frac{\eta U}{a}\Big[\frac34(\mathbf e_z+n_z\mathbf n)+\frac34(\mathbf e_z-3n_z\mathbf n)\Big]\notag\\
&=\frac{3\eta U}{2a}\,\mathbf e_z .
\end{align}
It is uniform; multiplying by $4\pi a^2$ gives the drag $F=6\pi\eta aU$.

\subsection{From drag to diffusion}

Let a constant force $F$ act along $x$ on particles in a closed vessel. In equilibrium $c\propto e^{Fx/k_BT}$, and no net flux flows. The drift flux is $cF/(6\pi\eta a)$ and the diffusive flux is $-D\,dc/dx=-DcF/k_BT$. Their sum vanishes when
\begin{equation}
D=\frac{k_BT}{6\pi\eta a}.\label{einstein}
\end{equation}

\subsection{Relative motion}

Along one axis a diffusing particle has $\langle\Delta x^2\rangle=2Dt$, because $\frac{d}{dt}\int x^2c\,dx=D\int x^2c''dx=2D$ after two integrations by parts, with $\int c\,dx=1$. For the separation of two particles
\begin{equation}
\langle(\Delta x_2-\Delta x_1)^2\rangle=2D_2t+2D_1t-2\langle\Delta x_1\Delta x_2\rangle .
\end{equation}
The last term is zero for independent displacements. The difference of two independent Gaussian displacements is again Gaussian, so the separation diffuses with $D_{12}=D_1+D_2$. Independence is where the absence of forces through the liquid enters.

\subsection{Flux to the contact sphere}

Place the origin at the centre of the tagged particle. Contact occurs at centre distance $R=a_1+a_2$. Let $c(r)$ be the mean density of partner centres, with $c(R)=0$ and $c\to n$ far away. The number $J$ arriving per second is the same through every sphere:
\begin{equation}
4\pi r^2D_{12}\frac{dc}{dr}=J
\quad\Rightarrow\quad
c=n-\frac{J}{4\pi D_{12}r}.
\end{equation}
The condition $c(R)=0$ gives $J=4\pi D_{12}Rn$, so $K=4\pi D_{12}R$. The rate grows with the radius of the target and not with its area, because a larger target also depletes a wider neighbourhood.

The steady profile takes time to form. If $c=n$ at $t=0$, then $rc$ obeys the one-dimensional diffusion equation, and
\begin{equation}
c=n\Big[1-\frac Rr\,\mathrm{erfc}\,\frac{r-R}{\sqrt{4D_{12}t}}\Big]
\end{equation}
satisfies it together with the initial and boundary conditions. Its slope at $r=R$ is $n\,[1/R+1/\sqrt{\pi D_{12}t}\,]$, which gives
\begin{equation}
J(t)=4\pi D_{12}Rn\Big[1+\frac{R}{\sqrt{\pi D_{12}t}}\Big].\label{transient}
\end{equation}

\subsection{The rate constant and the ratio}

Insert Eq.~\eqref{einstein} for both particles:
\begin{align}
K(a_1,a_2)&=4\pi\,\frac{k_BT}{6\pi\eta}\Big(\frac1{a_1}+\frac1{a_2}\Big)(a_1+a_2)\notag\\
&=\frac{2k_BT}{3\eta}\,\frac{(a_1+a_2)^2}{a_1a_2}.\label{kernel}
\end{align}
The second line uses $1/a_1+1/a_2=(a_1+a_2)/(a_1a_2)$. The result holds in any consistent system of units, atomic units included.

For equal spheres the size drops out and $K=8k_BT/(3\eta)$: doubling both radii doubles the target radius and halves the relative diffusion coefficient. With $q=a_2/a_1$, division gives
\begin{equation}
\frac{K(a_1,a_2)}{K(a_1,a_1)}=\frac{(1+q)^2}{4q}
=\underbrace{\frac{1+q}{2}}_{\text{target radius}}\;
\underbrace{\frac{1+1/q}{2}}_{\text{mobility}} .\label{ratio}
\end{equation}
For $q=20$,
\begin{equation}
\frac{21^2}{80}=10.5\times0.525=5.5125 .
\end{equation}
The tagged particle collides about $5.5$ times faster with the large partners.

The mobility factor cannot fall below one half, however large the partner, because the small particle keeps moving. The target factor has no such limit, so for $q\gg1$ the ratio grows as $q/4$. Subtracting one from Eq.~\eqref{ratio} gives
\begin{equation}
\frac{(1+q)^2-4q}{4q}=\frac{(q-1)^2}{4q}\ge0 ,
\end{equation}
so within this model equal partners give the slowest rate, and a partner smaller by some factor is as favourable as one larger by the same factor.

\subsection{Numbers}

With $k_BT=0.02569$ eV, and with more digits than the rough viscosity warrants so that the arithmetic can be followed, Eq.~\eqref{einstein} gives $D_1=4.907\times10^{-8}$ and $D_2=0.245\times10^{-8}$ cm$^2$/s. The equal pair has $D_{12}=9.815\times10^{-8}$ cm$^2$/s and $R=100$ nm; the mixed pair has $D_{12}=5.153\times10^{-8}$ cm$^2$/s and $R=1050$ nm. With $R$ converted to centimetres,
\begin{align}
K_{\rm equal}&=4\pi(9.815\times10^{-8})(1.00\times10^{-5})=1.23\times10^{-11}\ \text{cm}^3/\text{s},\notag\\
K_{\rm mixed}&=4\pi(5.153\times10^{-8})(1.05\times10^{-4})=6.80\times10^{-11}\ \text{cm}^3/\text{s}.\notag
\end{align}
At $n=10^8$ cm$^{-3}$ the frequencies are $1.23\times10^{-3}$ and $6.80\times10^{-3}$ s$^{-1}$, or one collision in about $810$ s and $150$ s. A direct numerical solution of the radial diffusion equation for both pairs, with the outer boundary at $10^7$ nm, gives a ratio of $5.5131$.

These are frequencies of one tagged particle. The total number of events per volume is $K_{\rm equal}n^2/2$ among equals, since each pair must be counted once, but $K_{\rm mixed}n^2$ between two species of density $n$ each. The ratio of total events would thus be twice as large, which answers a different question.

\subsection{What the model leaves out}

\emph{Start-up.} By Eq.~\eqref{transient} the excess over the steady rate falls to 10\% at $t=R^2/(0.01\pi D_{12})$. This is $0.03$ s for the equal pair and $6.8$ s for the mixed pair, both short compared with the waiting times above. The excess decays only as $t^{-1/2}$, however: starting from a uniform mixture, it shortens the mean wait by a fraction of about $\sqrt{4\pi R^3n}$, which is 4\% for the mixed pair and 0.1\% for the equal pair at $n=10^8$ cm$^{-3}$. The drag alone would relax the velocity of the large sphere in about $10^{-6}$ s. The inertia of the liquid adds a slow tail, which at time $t$ still lowers the diffusion coefficient by a fraction of about $a_2\sqrt{\rho/(\pi\eta t)}$, where $\rho$ is the density of water. At $0.03$ s this is below 1\%, so treating the motion as diffusion is safe on these scales.

\emph{Settling.} Balancing drag against weight less buoyancy, $6\pi\eta av=\frac{4\pi}{3}a^3\Delta\rho\,g$, gives $v=2\Delta\rho\,ga^2/(9\eta)$. With densities of $4.2$ and $1.0$ g/cm$^3$ the large sphere sinks at about $7800$ nm/s and the small one at $20$ nm/s. Equal spheres sink together, but the large one overtakes the small ones. The strength of this effect is measured by the P\'eclet number $va_2/D_{12}$, with $v$ the difference of the two speeds; here it is $1.5$. Solving $\mathbf u\cdot\nabla c=D_{12}\nabla^2c$ numerically, with the flow~\eqref{flow} around the large sphere and the small particles treated as points, raises the mixed rate by a factor $1.32$. Applied alone, this moves the ratio from $5.5$ to about $7.3$; placing the absorbing surface at $R$ instead of $a_2$ gives $1.33$ and $7.4$.

\emph{Stirring.} In a shear flow $u_x=Gy$ with particles carried along straight lines, the inflow through the contact sphere per unit density is
\begin{equation}
\frac12GR^3\!\int|n_xn_y|\,d\Omega=\frac12GR^3\cdot\frac23\cdot4=\frac43GR^3 .
\end{equation}
The factor $\frac12$ selects the inward half. With $x$ as polar axis, the polar integral is $\frac23$ and the azimuthal one is $4$. This equals $K$ at $G=3K/(4R^3)$, which is about $9300$ s$^{-1}$ for the equal pair but $44$ s$^{-1}$ for the mixed pair. The estimate ignores how the liquid deflects approaching particles, so it gives the scale at which stirring matters and not a corrected rate.

\subsection{Beside a real slurry}

The radii stand for a primary abrasive particle and a coarse solid grain. A porous agglomerate of the same radius would sink more slowly than estimated above. The common density of $10^8$ cm$^{-3}$ serves the comparison and does not describe a particular slurry. The ratio~\eqref{ratio} is the limit of vanishing density. The correction of order $\sqrt{4\pi R^3n}$ noted above raises it to about $5.7$ at $10^8$ cm$^{-3}$ and $6.2$ at $10^9$ cm$^{-3}$. Under a polishing pad, speeds of roughly 1 m/s across films some tens of micrometres thick imply shear rates above $10^4$ s$^{-1}$. That is more than two hundred times the matching rate of the mixed pair and also above that of the equal pair, so the Brownian result cannot be relied on for either pair under the pad. Even at rest it fails if surface charge keeps the slurry stable, as the second variation shows.

\section{Variation 1: equal mass of partners}

\emph{Let the two kinds of partner have the same total mass per volume and the same density of material. How do the collision frequencies compare?}

One large particle has $q^3$ times the mass of a small one, so there are $q^3=8000$ times fewer of them. The ratio of frequencies becomes
\begin{equation}
\frac{(1+q)^2}{4q}\,\frac1{q^3}=\frac{5.5125}{8000}=6.9\times10^{-4}.
\end{equation}
For $q\gg1$ it tends to $1/(4q^2)$. At fixed mass the tagged particle therefore meets its equals about $1450$ times more often, although each large partner is the better target.

\section{Variation 2: forces between the particles}

\emph{Let the pair have an interaction energy $V(r)$, and let the liquid resist their approach, reducing the relative diffusion coefficient to $D_{12}/\beta(r)$. How does the ratio change?}

\subsection{The slowing factor}

The force $-dV/dr$ adds a drift, and the inward flow is
\begin{equation}
J=4\pi r^2\frac{D_{12}}{\beta}\Big(\frac{dc}{dr}+\frac{c}{k_BT}\frac{dV}{dr}\Big).
\end{equation}
Multiplying by $e^{V/k_BT}$ turns the bracket into the derivative of $c\,e^{V/k_BT}$. Integration from $R$, where this product vanishes, to infinity, where it equals $n$, gives
\begin{equation}
J=\frac{4\pi D_{12}Rn}{W},\qquad
W=R\int_R^\infty\frac{\beta\,e^{V/k_BT}}{r^2}\,dr .
\end{equation}
For $V=0$ and $\beta=1$, $W=1$. The ratio~\eqref{ratio} is multiplied by $W_{\rm equal}/W_{\rm mixed}$.

\subsection{Resistance of the liquid}

Let $h=r-R$ be the gap and $a_r=a_1a_2/(a_1+a_2)$. Without mutual disturbance a force $F$ on each sphere closes the gap at speed $F/(6\pi\eta a_r)$.

For a narrow gap, the local width at distance $\rho$ from the axis is $H=h+\rho^2/(2a_r)$. Liquid displaced at closing speed $v$ leaves in a parabolic profile, $2\pi\rho\,(H^3/12\eta)(-p')=\pi\rho^2v$. Hence $p'=-6\eta v\rho/H^3$, and integrating the pressure by parts gives
\begin{equation}
F=-\pi\int_0^\infty\rho^2p'\,d\rho=6\pi\eta v\int_0^\infty\frac{\rho^3d\rho}{H^3}=\frac{6\pi\eta a_r^2v}{h},
\end{equation}
so $\beta\to a_r/h$. Far apart, Eq.~\eqref{flow} shows that each sphere drags liquid along the line of centres at $F/(4\pi\eta r)$, against the other's motion. Subtracting this twice from the closing speed gives $\beta\approx1+3a_r/r$. The expression
\begin{equation}
\beta=1+\frac{a_r}{h}+\frac{2a_r}{r}
\end{equation}
joins both limits; between them it is an interpolation.

\subsection{Uncharged particles}

For the attraction let volume elements $dv_1$ and $dv_2$ of the two spheres, a distance $s$ apart, have the energy $-A\,dv_1dv_2/(\pi^2s^6)$. This defines the Hamaker constant $A$. Take $A=0.35$ eV, a rough value for TiO$_2$ across water, and neglect retardation. A point at distance $s$ from the centre of sphere 1 sees the integral $\frac{4\pi}{3}a_1^3/(s^2-a_1^2)^3$. The part of sphere 2 at that distance has area $\pi s[a_2^2-(r-s)^2]/r$, so
\begin{equation}
V_A=-\frac{4Aa_1^3}{3r}\int_{r-a_2}^{r+a_2}\frac{s\,[a_2^2-(r-s)^2]}{(s^2-a_1^2)^3}\,ds .
\end{equation}
The point integral follows by averaging $1/s^6$ over a shell of radius $\rho$, which gives $(s^2+\rho^2)/(s^2-\rho^2)^4$, and noting that $4\pi\rho^2$ times this is the $\rho$-derivative of $\frac{4\pi}{3}\rho^3/(s^2-\rho^2)^3$.

The numerical integrals are $W=1.23$ for the equal pair and $1.10$ for the mixed pair, so with this interpolation the ratio rises to $6.2$. The resistance term matters less for the mixed pair because $a_r/R$ is $0.045$ there and $0.25$ for equals. Another interpolation for equal spheres, $\beta=(6u^2+13u+2)/(6u^2+4u)$ with $u=h/a_1$, gives $1.34$ in place of $1.23$, which shows the uncertainty of $W$. The exact Stokes solution for two spheres moving along their line of centres gives $W=1.31$ and $1.09$, and hence a ratio of about $6.6$.

\subsection{Charged particles}

Now give both surfaces a fixed potential $\zeta=30$ mV in a 1 mmol/L salt solution, again rough values. Use atomic units, with $4\pi\epsilon_0=1$, and let $n_s$ be the bulk number density of each ion species. The ions follow $n_se^{\mp\phi/k_BT}$, so the potential between plates a distance $H$ apart obeys $\epsilon_r\phi''=8\pi n_s\sinh(\phi/k_BT)$. For small $\phi$ this becomes $\phi''=\kappa^2\phi$ with $\kappa^2=8\pi n_s/(\epsilon_rk_BT)$, where $\epsilon_r\approx78$ for water. The linear form is the limit of $\zeta$ small against $k_BT/e\approx26$ mV. At $30$ mV the full equation lowers the barriers found below by 5 to 6\% and about doubles the resulting ratio. Each plate then carries the charge density $\sigma=(\epsilon_r\kappa\zeta/4\pi)\tanh(\kappa H/2)$. Charging a plate costs $\frac12\sigma\zeta$ per area, while the source that holds its potential gives up $\sigma\zeta$, so the free energy at fixed potential is $-\frac12\sigma\zeta$ per plate. Measured from infinite separation, the two plates together have
\begin{equation}
E(H)=\frac{\epsilon_r\kappa\zeta^2}{4\pi}\Big(1-\tanh\frac{\kappa H}{2}\Big)=\frac{\epsilon_r\kappa\zeta^2}{2\pi}\,\frac{1}{e^{\kappa H}+1}.
\end{equation}
Summing over rings of the curved gap, with $\rho\,d\rho=a_r\,dH$,
\begin{equation}
V_R=2\pi a_r\int_h^\infty E\,dH=\epsilon_ra_r\zeta^2\ln(1+e^{-\kappa h}).
\end{equation}
This needs a screening length $1/\kappa$, here $9.6$ nm, well below the radii, which is only roughly true for the small spheres.

The barrier in $V_A+V_R$ is $0.40$ eV for the equal pair and $0.68$ eV for the mixed pair. The slowing factors are $1.0\times10^6$ and $8.3\times10^9$, and the ratio falls from $5.5$ to $6.8\times10^{-4}$. The order of the two rates is reversed: the repulsion grows in proportion to $a_r$, which is nearly twice as large for the mixed pair, and the barrier enters through an exponential. For the same reason the figures are good to orders of magnitude at best. The reversal also needs a high barrier: when the surface potential is so low that the barrier is only a few $k_BT$, the large partners can still be the faster ones. The force-free ratio is thus a first estimate for particles near their isoelectric point, where $\zeta$ vanishes. The main values behind these estimates are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
small radius: 50 nm; large radius: 1000 nm
temperature: 298.15 K; kT: 0.02569 eV
viscosity (rough): 0.89 mPa s
size ratio q: 20
D of small sphere: 4.907e-08 cm2/s
D of large sphere: 2.454e-09 cm2/s
relative D, equal pair: 9.815e-08 cm2/s
relative D, mixed pair: 5.153e-08 cm2/s
contact distance, equal / mixed: 100 / 1050 nm
rate constant, equal pair: 1.233e-11 cm3/s
rate constant, mixed pair: 6.799e-11 cm3/s
target-radius factor: 10.5000
mobility factor: 0.5250
RATIO mixed/equal, formula: 5.5125
ratio from finite-volume solution: 5.5131
partner number density: 1.0e+08 per cm3
frequency with equals: 1.233e-03 1/s
frequency with large ones: 6.799e-03 1/s
ratio at equal partner mass: 6.891e-04
--- neglected effects, rough TiO2-in-water inputs ---
time to transient excess 10%, equal: 3.243e-02 s
time to transient excess 10%, mixed: 6.811e+00 s
velocity relaxation time, large sphere: 1.05e-06 s
Hamaker constant (rough): 0.35 eV
W, attraction + hydrodynamics, equal: 1.23
W, same, equal, other interpolation: 1.34
W, attraction + hydrodynamics, mixed: 1.10
ratio with attraction + hydrodynamics: 6.2
zeta potential (rough): 30 mV; salt: 1 mmol/L
relative permittivity: 78.5; Debye length: 9.62 nm
barrier with charge, equal pair: 0.400 eV
barrier with charge, mixed pair: 0.685 eV
W with charge, equal pair: 1.0e+06
W with charge, mixed pair: 8.3e+09
ratio with charge: 6.8e-04
densities, TiO2 / water: 4.2 / 1.0 g/cm3
settling speed, large sphere: 7836 nm/s
settling speed, small sphere: 19.6 nm/s
settling Peclet number, mixed pair: 1.52
mixed-rate gain from settling: 1.32
shear rate matching Brownian, equal: 9250 1/s
shear rate matching Brownian, mixed: 44 1/s
\end{verbatim}
